**Image-hump barrier for field evaporation, with vanadium as the example**

The program tests $Q_n=K_n-n^{3/2}F^{1/2}$ with $K_n=\Lambda+\sum I_i-n\phi$, in Hartree atomic units. Here $\Lambda$ is the removal energy of the neutral atom, $I_i$ are its ionisation energies, $\phi$ is the work function, $n$ is the ion charge and $F$ is the outward field. It asserts that the force on the ion follows from the electrostatic stress on the metal, and that the hump's height, position and curvature, found by direct search and finite differences, match the closed forms. It also asserts the zero-barrier fields, the field sensitivity of the rate, the loss of the hump under a model repulsion, and the parabolic tunnelling factor. On a two-curve model it asserts one case where the hump is the barrier and one where a curve crossing gives a lower barrier. With rough vanadium inputs the output selects $n=2$, with a zero-barrier field of 29.4 V/nm. It also shows that the model repulsion removes the hump above 22.8 V/nm, so the predicted field is an energy-based estimate and not a computed escape barrier.

## Numerical verification

```python
# Result under test: the image-hump activation energy for field evaporation,
#   Q_n(F) = K_n - n^(3/2) F^(1/2),  K_n = Lambda + sum(I_i) - n*phi   (Hartree a.u.)
# and, for K_n > 0, the zero-barrier field F_n = K_n^2 / n^3.
# Lambda: removal energy of the neutral atom; I_i: ionisation energies;
# phi: work function; n: ion charge; F: outward field; x: distance from surface.
# Practical units below: eV, nm, V/nm; C = e^2/(4 pi eps0) in eV nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

C = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
FIELD_AU = HARTREE / BOHR
KB = sc.k / sc.e

# Rough typical inputs for vanadium, and chosen operating conditions
removal = 5.3
ionisation = [6.7, 15.0, 29.0]
work_function = 4.3
radius = 0.13
mass_u = 51.0
temperature = 60.0
attempt_rate = 1e13
target_rate = 1e4
apex_radius = 50.0
morse_inverse_length = 15.0


def ion_energy(x, K, n, F):
    return K - n**2 * C / (4 * x) - n * F * x


def numerical_hump(K, n, F, energy=ion_energy):
    """Locate the maximum of the ionic curve by direct search."""
    r = minimize_scalar(lambda x: -energy(x, K, n, F), bounds=(0.02, 5.0),
                        method="bounded", options={"xatol": 1e-10})
    return r.x, -r.fun


# Test: electrons returned to a large metal release phi each (tight-binding chain)
def return_error(sites, count):
    levels = eigh_tridiagonal(np.full(sites, -work_function),
                              np.full(sites - 1, -1.0), eigvals_only=True)
    released = -levels[sites // 2: sites // 2 + count].sum()
    return abs(released - count * work_function)


for count in (1, 2, 3):
    small, large = return_error(500, count), return_error(2000, count)
    assert large < 0.02 and large < 0.3 * small

# Test: force on the ion from the electrostatic stress on the metal (a.u.)
for n, x, F in ((1, 3.0, 0.02), (2, 2.5, 0.06), (3, 4.0, 0.05)):
    def sigma(rho):
        return -n * x / (2 * np.pi * (x**2 + rho**2)**1.5)

    def stress(rho):
        total = F + 4 * np.pi * sigma(rho)
        return (total**2 - F**2) / (8 * np.pi) * 2 * np.pi * rho
    force = -quad(stress, 0, np.inf, epsabs=1e-11, limit=300)[0]
    assert abs(force - (n * F - n**2 / (4 * x**2))) < 1e-7
    induced = quad(lambda r: sigma(r) / np.hypot(x, r) * 2 * np.pi * r,
                   0, np.inf)[0]
    assert abs(0.5 * n * induced + n**2 / (4 * x)) < 1e-7

# Energies and zero-barrier fields; closed forms in a.u. against direct search
K_all, F_all, x_all = [], [], []
for n in (1, 2, 3):
    K = removal + sum(ionisation[:n]) - n * work_function
    for F in (5.0, 15.0, 30.0):
        x_num, Q_num = numerical_hump(K, n, F)
        f = F / FIELD_AU
        assert abs(Q_num - (K - HARTREE * n**1.5 * f**0.5)) < 1e-7
        assert abs(x_num - 0.5 * np.sqrt(n / f) * BOHR) < 1e-5
        h = 1e-3
        U = [ion_energy(x_num + s * h, K, n, F) for s in (-1, 0, 1)]
        curvature = (U[0] - 2 * U[1] + U[2]) / h**2
        formula = -4 * n**0.5 * f**1.5 * HARTREE / BOHR**2
        assert abs(curvature / formula - 1) < 1e-3
    F_zero = brentq(lambda F: numerical_hump(K, n, F)[1], 1.0, 200.0)
    assert abs(F_zero / ((K / HARTREE)**2 / n**3 * FIELD_AU) - 1) < 1e-6
    K_all.append(K)
    F_all.append(F_zero)
    x_all.append(numerical_hump(K, n, F_zero)[0])
best = int(np.argmin(F_all))
n, K, F0, x0 = best + 1, K_all[best], F_all[best], x_all[best]

# Thermal working point and field sensitivity of the rate
kT = KB * temperature
Q_work = kT * np.log(attempt_rate / target_rate)
F_work = F0 * (1 - Q_work / K)**2
assert abs(numerical_hump(K, n, F_work)[1] - Q_work) < 1e-6
step = 1e-3
Q_up = numerical_hump(K, n, F_work * np.exp(step))[1]
Q_down = numerical_hump(K, n, F_work * np.exp(-step))[1]
sensitivity = np.sqrt(n**3 * C * F_work) / (2 * kT)
assert abs(-(Q_up - Q_down) / (2 * step * kT) / sensitivity - 1) < 1e-4
F_neutral = brentq(lambda F: numerical_hump(K, n, F)[1] - removal, 1.0, F0)

# Neglected effect: polarisation of the bound atom, modelled as an isolated
# conducting sphere; the size of the shift depends strongly on this choice
pol_energy = 0.5 * radius**3 * F0**2 / C
F_pol = brentq(lambda F: numerical_hump(K, n, F)[1]
               + 0.5 * radius**3 * F**2 / C, F0, 1.5 * F0)

# Neglected effect: repulsion B/x^9, zero-field ionic minimum at the atomic radius
B = n**2 * C * radius**8 / 36
x_grid = np.linspace(0.7 * radius, 10 * radius, 200001)
F_lost = 0.8 * 0.2**0.25 * n * C / (4 * radius**2)


def count_humps(F):
    U = ion_energy(x_grid, K, n, F) + B / x_grid**9
    return int(np.sum((U[1:-1] > U[:-2]) & (U[1:-1] > U[2:])))


assert count_humps(0.98 * F_lost) == 1 and count_humps(1.02 * F_lost) == 0
humps_at_F0 = count_humps(F0)
radius_limit = np.sqrt(0.8 * 0.2**0.25 * n * C / (4 * F0))


# Neglected effect: charge exchange on the lower of neutral and ionic curves
def lower_curve_barrier(K, depth, n, F, start):
    x = np.linspace(start, 3.0, 400001)
    neutral = depth * (1 - np.exp(-morse_inverse_length * (x - start)))**2
    lower = np.minimum(neutral, ion_energy(x, K, n, F))
    i = int(np.argmax(lower))
    return x[i], lower[i]


# An easily ionised model atom: transfer occurs inside the hump, so formula holds
x_easy, Q_easy = lower_curve_barrier(2.7, 2.5, 1, 1.0, 0.2)
assert abs(Q_easy - (2.7 - np.sqrt(C))) < 1e-6
F_cross = 0.7 * F0
x_hump, Q_hump = numerical_hump(K, n, F_cross)
x_cross, Q_cross = lower_curve_barrier(K, removal, n, F_cross, radius)
assert x_cross > x_hump and Q_cross < Q_hump

# Neglected effect: tunnelling of the ion through a parabolic hump
mass_au = mass_u * sc.atomic_mass / sc.m_e
omega = np.sqrt(4 * n**0.5 * (F_work / FIELD_AU)**1.5 / mass_au) * HARTREE
T_cross = omega / (2 * np.pi * KB)
assert T_cross < temperature
u = omega / kT
tunnel_factor = (u / 2) / np.sin(u / 2)


def thermal_flux(y):
    return np.exp(-y) / (1 + np.exp(-2 * np.pi * y / u))


flux = quad(thermal_flux, -100, 0, limit=300)[0] + quad(thermal_flux, 0, 60)[0]
assert abs(flux / tunnel_factor - 1) < 1e-5
F_shift_tunnel = F_work * np.log(tunnel_factor) / sensitivity


# Neglected effect: curved apex, sphere at fixed potential
def sphere_energy(x, K, n, F):
    R = apex_radius
    return K - n**2 * C * R / (2 * ((R + x)**2 - R**2)) - n * F * x * R / (R + x)


R_test, r_test = 1.0, 1.3
orders = np.arange(200)
series = -0.5 * np.sum(R_test**(2 * orders + 1) / r_test**(2 * orders + 2))
assert abs(series + R_test / (2 * (r_test**2 - R_test**2))) < 1e-10
Q_curved = numerical_hump(K, n, F0, sphere_energy)[1]

print("Rough inputs for vanadium and chosen conditions")
print(f"removal energy Lambda = {removal:.1f} eV")
print("ionisation energies I1, I2, I3 =", ionisation, "eV")
print(f"work function = {work_function:.1f} eV")
print(f"atomic radius = {radius:.2f} nm; ion mass = {mass_u:.0f} u")
print(f"temperature = {temperature:.0f} K; kT = {1e3*kT:.3f} meV")
print(f"attempt rate = {attempt_rate:.0e} 1/s; target = {target_rate:.0e} 1/s")
print(f"C = e^2/(4 pi eps0) = {C:.5f} eV nm")
print(f"atomic unit of field = {FIELD_AU:.2f} V/nm")
print("Charge states: K_n, zero-barrier field F_n, hump distance at F_n")
for j in range(3):
    print(f"n={j+1}: K = {K_all[j]:.2f} eV; F = {F_all[j]:.2f} V/nm;"
          f" x = {x_all[j]:.4f} nm")
print(f"preferred charge state n = {n}")
print(f"its zero-barrier field = {F0/FIELD_AU:.5f} a.u.")
print("Barrier of preferred state")
for F in (10.0, 15.0, 20.0, 25.0):
    xh, Qh = numerical_hump(K, n, F)
    print(f"F = {F:.0f} V/nm: Q = {Qh:.3f} eV; hump at {xh:.4f} nm")
print(f"field where Q = Lambda: {F_neutral:.2f} V/nm")
print(f"barrier for target rate = {Q_work:.4f} eV")
print(f"working field = {F_work:.2f} V/nm; ratio to F_n = {F_work/F0:.4f}")
print(f"d ln(rate)/d ln(F) at working field = {sensitivity:.0f}")
print("Neglected effects")
print(f"isolated-sphere polarisation energy at F_n = {pol_energy:.3f} eV")
print(f"zero-barrier field with isolated-sphere polarisation = {F_pol:.2f} V/nm")
print(f"with repulsion, hump vanishes above {F_lost:.2f} V/nm")
print(f"number of humps left at F_n with repulsion = {humps_at_F0}")
print(f"largest radius keeping a hump at F_n = {radius_limit:.4f} nm")
print(f"Morse inverse length (chosen) = {morse_inverse_length:.0f} 1/nm")
print(f"charge exchange compared at F = {F_cross:.2f} V/nm")
print(f"hump: Q = {Q_hump:.3f} eV at {x_hump:.4f} nm")
print(f"curve crossing: Q = {Q_cross:.3f} eV at {x_cross:.4f} nm")
print(f"hump quantum hbar*omega = {1e3*omega:.2f} meV")
print(f"tunnelling crossover temperature = {T_cross:.1f} K")
print(f"tunnelling rate factor = {tunnel_factor:.2f}")
print(f"equivalent field shift = {F_shift_tunnel:.4f} V/nm")
print(f"apex radius = {apex_radius:.0f} nm")
print(f"barrier rise from apex curvature at F_n = {Q_curved:.4f} eV")
print("success")
```

Printed output:

```
Rough inputs for vanadium and chosen conditions
removal energy Lambda = 5.3 eV
ionisation energies I1, I2, I3 = [6.7, 15.0, 29.0] eV
work function = 4.3 eV
atomic radius = 0.13 nm; ion mass = 51 u
temperature = 60 K; kT = 5.170 meV
attempt rate = 1e+13 1/s; target = 1e+04 1/s
C = e^2/(4 pi eps0) = 1.43996 eV nm
atomic unit of field = 514.22 V/nm
Charge states: K_n, zero-barrier field F_n, hump distance at F_n
n=1: K = 7.70 eV; F = 41.17 V/nm; x = 0.0935 nm
n=2: K = 18.40 eV; F = 29.39 V/nm; x = 0.1565 nm
n=3: K = 43.10 eV; F = 47.78 V/nm; x = 0.1503 nm
preferred charge state n = 2
its zero-barrier field = 0.05715 a.u.
Barrier of preferred state
F = 10 V/nm: Q = 7.667 eV; hump at 0.2683 nm
F = 15 V/nm: Q = 5.255 eV; hump at 0.2191 nm
F = 20 V/nm: Q = 3.221 eV; hump at 0.1897 nm
F = 25 V/nm: Q = 1.430 eV; hump at 0.1697 nm
field where Q = Lambda: 14.90 V/nm
barrier for target rate = 0.1071 eV
working field = 29.05 V/nm; ratio to F_n = 0.9884
d ln(rate)/d ln(F) at working field = 1769
Neglected effects
isolated-sphere polarisation energy at F_n = 0.659 eV
zero-barrier field with isolated-sphere polarisation = 31.93 V/nm
with repulsion, hump vanishes above 22.79 V/nm
number of humps left at F_n with repulsion = 0
largest radius keeping a hump at F_n = 0.1145 nm
Morse inverse length (chosen) = 15 1/nm
charge exchange compared at F = 20.57 V/nm
hump: Q = 3.005 eV at 0.1871 nm
curve crossing: Q = 2.830 eV at 0.2175 nm
hump quantum hbar*omega = 24.60 meV
tunnelling crossover temperature = 45.4 K
tunnelling rate factor = 3.44
equivalent field shift = 0.0203 V/nm
apex radius = 50 nm
barrier rise from apex curvature at F_n = 0.0432 eV
success
```
